# Dielectric Anomalies at Improper Ferroelectric Transitions in Mean-Field Landau Theory: verification in Python

```python
# Result under test (mean-field Landau theory, constant polar stiffness alpha):
#   eps0*chi = 1/A + v.S^-1.v,  A=F_PP, h=F_Pq, v=-h/A, S=F_qq-h h^T/A.
# Coupling -g P Q^n: chi=chi0 above Tc (n>=2); below, with tau=Tc-T, chi-chi0 ~ tau^(n-2)
# at an ordinary continuous transition and ~ tau^((n-3)/2) at a tricritical one.
# YMnO3 form (P Q^3 cos3Phi), ordinary continuous entry into the polar state: chi is
# continuous, in general with a kink (its slope vanishes at g'=9g^2/(2b)).
# Ca3Mn2O7 form (P q1 q2), continuous transitions with b1*b2 > c_eff^2: finite step if both
# modes appear together, Curie-Weiss pole at the second transition if they are staggered
# and that transition is reached above 0 K.
# chi=(1/eps0)dP/dE; P in C/m^2; Q,q dimensionless; internal energies in U=1e8 J/m^3.
# Independent roads: space-group action on atoms; minimizing F at +-E and differencing P.
import numpy as np, sympy as sp, mpmath as mp
from scipy.constants import epsilon_0
from scipy.optimize import brentq
mp.mp.dps = 70
rng = np.random.default_rng(1)

def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b)

# ---------- symmetry ----------
def make_group(gens, cell):
    mod = 2 * np.array(cell)          # translations are stored doubled, as integers
    key = lambda W, t: (tuple(W.ravel()), tuple(t % mod))
    one = (np.eye(3, dtype=int), np.zeros(3, int))
    found, todo = {key(*one): one}, [one]
    while todo:
        W, t = todo.pop()
        for Wg, tg in gens:
            Wg = np.array(Wg)
            new = (Wg @ W, (Wg @ t + np.array(tg)) % mod)
            if key(*new) not in found:
                found[key(*new)] = new
                todo.append(new)
    return list(found.values())

def represent(G, cell, pos, kind, bases):
    pos, kind, cell = np.array(pos, float), np.array(kind), np.array(cell)
    out = {name: [] for name in bases}
    for W, t in G:
        d = (pos @ W.T + t / 2)[:, None] - pos[None]
        hit = np.abs(d - cell * np.round(d / cell)).max(axis=2) < 1e-8
        assert (hit.sum(axis=1) == 1).all()
        perm = hit.argmax(axis=1)
        assert (kind[perm] == kind).all()
        for name, basis in bases.items():
            B = np.array([np.ravel(u) for u in basis]).T
            moved = np.zeros((len(basis), len(pos), 3))
            for i, u in enumerate(basis):
                moved[i][perm] = np.array(u) @ W.T
            M = moved.reshape(len(basis), -1).T
            D = np.linalg.lstsq(B, M, rcond=None)[0]
            assert np.abs(B @ D - M).max() < 1e-10     # the mode space is closed
            out[name].append(D)
    return out

def sym_char(D, n):                   # character of the n-th symmetric power, 2x2 matrix
    h = [1.0, np.trace(D)]
    for _ in range(n):
        h.append(np.trace(D) * h[-1] - np.linalg.det(D) * h[-2])
    return h[n]

def integer(x):
    assert abs(x - round(x)) < 1e-9
    return int(round(x))

orbit = lambda vecs: len({tuple(np.round(v, 6) + 0.0) for v in vecs})
I3 = np.eye(3, dtype=int)
G = make_group([([[1, -1, 0], [1, 0, 0], [0, 0, 1]], [0, 0, 1]), (-I3, [0, 0, 0]),
                ([[0, 1, 0], [1, 0, 0], [0, 0, -1]], [0, 0, 0]), (I3, [2, 0, 0])], (3, 3, 1))
assert len(G) == 24 * 9
pos, kind, uc, us, uz = [], [], [], [], []
for i in range(3):
    for j in range(3):
        ph = 2 * np.pi * (i + j) / 3
        for r, k in [((0, 0, 0), 'Y'), ((0, 0, .5), 'Y'), ((1/3, 2/3, .25), 'Mn'), ((2/3, 1/3, .75), 'Mn')]:
            w = float(k == 'Y')
            pos.append((i + r[0], j + r[1], r[2])); kind.append(k)
            uc.append((0, 0, w * np.cos(ph))); us.append((0, 0, -w * np.sin(ph))); uz.append((0, 0, w))
rep = represent(G, (3, 3, 1), pos, kind, {'K': [uc, us], 'P': [uz]})
counts = [integer(np.mean([p[0, 0] * sym_char(D, n) for D, p in zip(rep['K'], rep['P'])])) for n in (1, 2, 3)]
assert counts == [0, 0, 1]
q = rng.normal(size=2); cubic = lambda z: z[0]**3 - 3 * z[0] * z[1]**2
for D, p in zip(rep['K'], rep['P']):
    close(p[0, 0] * cubic(D @ q), cubic(q), 1e-9)
n_dom = orbit([D[:, 0] for D in rep['K']]); assert n_dom == 6
print("P63/mmc invariants P*K3^n, n=1,2,3:", counts, "; domains:", n_dom)

G = make_group([([[0, -1, 0], [1, 0, 0], [0, 0, 1]], [0, 0, 0]), (np.diag([-1, 1, 1]), [0, 0, 0]),
                (-I3, [0, 0, 0]), (I3, [1, 1, 1]), (I3, [2, 0, 0])], (2, 2, 1))
assert len(G) == 16 * 8
pos, kind = [], []
pat = {n: [[], []] for n in ('R', 'T', 'P', 'A')}   # in-phase rotation, tilt, polar, antiphase
arms, zhat = np.array([[.5, .5, 0], [.5, -.5, 0]]), np.array([0, 0, 1.])
for R0 in [np.array([i + s, j + s, s]) for i in range(2) for j in range(2) for s in (0, .5)]:
    sites = [(np.zeros(3), 'O1')] + [(s * .1 * zhat, 'Mn') for s in (1, -1)]
    sites += [(np.array([ox, oy, s * .1]), 'O2') for s in (1, -1) for ox, oy in ((.5, 0), (0, .5))]
    for off, k in sites:
        pos.append(R0 + off); kind.append(k)
        for m in range(2):
            ph = np.cos(2 * np.pi * arms[m] @ R0)
            turn = ph * np.cross(zhat, off) * (k == 'O2')
            pat['R'][m].append(turn); pat['A'][m].append(turn * np.sign(off[2]))
            pat['T'][m].append(ph * np.cross(zhat, arms[m]) * (k == 'O1'))
            pat['P'][m].append(np.eye(3)[m] * (k == 'O1'))
rep = represent(G, (2, 2, 1), pos, kind, pat)
trip = list(zip(rep['R'], rep['T'], rep['P'], rep['A']))
degs = [(1, 0), (0, 1), (2, 0), (0, 2), (1, 1)]
counts = [integer(np.mean([np.trace(p) * sym_char(r, m) * sym_char(t, n) for r, t, p, _ in trip])) for m, n in degs]
assert counts == [0, 0, 0, 0, 1]
x, y, z = rng.normal(size=(3, 2))
tri = lambda r, t, p: r[0] * t[0] * (p[0] + p[1]) + r[1] * t[1] * (p[0] - p[1])
for r, t, p, _ in trip:
    close(tri(r @ x, t @ y, p @ z), tri(x, y, z), 1e-9)
n_dom = orbit([np.r_[r[:, 0], t[:, 0]] for r, t, _, _ in trip]); assert n_dom == 8
e1, d11 = np.array([1., 0]), np.array([1., 1])
for first, second in ((0, 1), (1, 0)):     # intermediate phase with only one mode condensed
    sub = [g for g in trip if np.allclose(g[first] @ e1, e1)]
    assert np.allclose(np.mean([g[2] for g in sub], axis=0), 0)              # nonpolar
    assert all(np.allclose(g[2] @ d11, g[second][0, 0] * d11) for g in sub)  # same irrep
sub = [g for g in trip if np.allclose(g[0] @ e1, e1) and np.allclose(g[1] @ e1, e1)]
assert np.allclose(np.mean([g[2] for g in sub], axis=0), 0.5)                # P along [110]
assert np.allclose(np.mean([g[3] for g in sub], axis=0), 0)                  # antiphase forbidden
print("I4/mmm invariants P*R,P*T,P*R2,P*T2,P*R*T:", counts, "; domains:", n_dom)

M = rng.normal(size=(4, 4)); H = M @ M.T + np.eye(4); A, h = H[3, 3], H[:3, 3]
close(1 / A + h @ np.linalg.solve(H[:3, :3] - np.outer(h, h) / A, h) / A**2, np.linalg.inv(H)[3, 3], 1e-10)

# ---------- Landau models ----------
Rat = sp.Rational
U, chi0, a0s, gs, T0 = 10**8, 20, Rat(1, 1000), 3, 1000
als = 1 / (Rat(repr(epsilon_0)) * chi0 * U)
num = lambda r: mp.mpf(sp.Rational(r).p) / sp.Rational(r).q
al, a0, g = num(als), num(a0s), mp.mpf(gs)
K, p0 = chi0 * al, g / al             # chi = K dP/d(E/U)
T, E, P, Q, X, Y = sp.symbols('T E P Q X Y')

class Model:
    def __init__(s, F, xs, starts):
        F = F + als * P**2 / 2 - E * P
        ex = [F, [F.diff(v) for v in xs], [[F.diff(v, w) for w in xs] for v in xs]]
        s.fl = [sp.lambdify((*xs, T, E), e, 'math') for e in ex]
        s.hp = [sp.lambdify((*xs, T, E), e, 'mpmath') for e in ex]
        s.starts = starts
    def descend(s, x, t):
        x, t = np.array(x, float), float(t)
        for _ in range(300):
            w, V = np.linalg.eigh(np.array(s.fl[2](*x, t, 0.), float))
            step = -V @ ((V.T @ np.array(s.fl[1](*x, t, 0.), float)) / np.maximum(abs(w), 1e-14))
            step *= min(1, 0.3 / max(np.linalg.norm(step), 1e-300))
            f0, lam = s.fl[0](*x, t, 0.), 1.
            while s.fl[0](*(x + lam * step), t, 0.) > f0 and lam > 1e-8:
                lam /= 2
            if lam <= 1e-8: break
            x = x + lam * step
            if np.linalg.norm(lam * step) < 1e-13: break
        return x
    def polish(s, x, t, e):
        x = mp.matrix([mp.mpf(v) for v in x])
        for _ in range(60):
            step = mp.lu_solve(mp.matrix(s.hp[2](*x, t, e)), mp.matrix(s.hp[1](*x, t, e)))
            x = x - step
            if mp.norm(step) < mp.mpf('1e-48'): return x
        return None
    def state(s, t):                  # lowest stable minimum and finite-difference chi
        t, zero, found = mp.mpf(t), mp.mpf(0), []
        for x0 in s.starts:
            x = s.polish([float(v) for v in s.descend(x0, t)], t, zero)
            if x is not None and min(list(mp.eigsy(mp.matrix(s.hp[2](*x, t, zero)), eigvals_only=True))) > 0:
                found.append((s.hp[0](*x, t, zero), list(x)))
        x = min(found, key=lambda p: p[0])[1]
        d = mp.mpf('1e-20')
        return x, K * (list(s.polish(x, t, d))[-1] - list(s.polish(x, t, -d))[-1]) / (2 * d)

t1, t2 = mp.mpf('0.1'), mp.mpf('0.01')
power = lambda y1, y2: float(mp.log(abs(y1 / y2)) / mp.log(t1 / t2))
print(f"chi0 = {chi0}; alpha = {float(al*U):.4e} J m/C^2; a0 = {float(a0*U):.1e} J/m^3/K")
print(f"b = c = {U:.1e} J/m^3; g = gamma = {float(g*U):.1e} V/m; T0 = {T0} K")
print(f"g/alpha = {float(100*p0):.4f} uC/cm^2; g^2/alpha = {float(g*p0*U):.4e} J/m^3")
print(f"power law -gPQ^n: exponents from tau = {float(t1)}, {float(t2)} K")
cases = [(1, 1, -1, K * p0**2 / (2 * a0 * t2)), (2, 1, 0, 2 * K * p0**2 / (1 - 2 * g * p0)),
         (3, 1, 1, 9 * K * p0**2 * a0 * t2 / 2),
         (2, 2 * gs**2 / als, -0.5, K * p0**2 / mp.sqrt(a0 * t2)),
         (3, 0, 0, 9 * K * p0**2 / (4 * (1 - 3 * g * p0)))]
for n, b, expo, amp in cases:
    m = Model(a0s * (T - T0) * Q**2 / 2 + b * Q**4 / 4 + Q**6 / 6 - gs * P * Q**n, (Q, P), [(.5, 0)])
    Tc = T0 + (g * p0 / a0 if n == 1 else 0)
    d1, d2, up = (m.state(t)[1] - chi0 for t in (Tc - t1, Tc - t2, Tc + t2))
    assert abs(power(d1, d2) - expo) < 2e-3      # corrections are of order a0*tau/b
    close(d2, amp, 1e-3)
    if n == 1:
        close(up * t2, K * p0**2 / a0, 1e-12)
        print(f"n=1: Tc = {float(Tc):.2f} K; Curie constant above = {float(up*t2):.1f} K")
    else:
        assert abs(up) < 1e-20
    print(f"n={n} b={float(b)*U:.3e} J/m^3: exponent {power(d1, d2):+.4f}, chi-chi0 = {float(d2):.5g}")

def hexagonal(gp):
    r2 = X**2 + Y**2
    return Model(a0s * (T - T0) * r2 / 2 + r2**2 / 4 + r2**3 / 6 - gs * P * (X**3 - 3 * X * Y**2)
                 + gp * r2 * P**2 / 2, (X, Y, P), [(.9, 0, 0), (.5, 0, 0)])
def hex_formula(t, gp):
    a = a0 * (t - T0)
    f = lambda u: a + u + u**2 - 3 * g**2 * u**2 / (al + gp * u) + gp * g**2 * u**3 / (al + gp * u)**2
    u0 = mp.mpf(brentq(lambda u: float(f(u)), 1e-12, 2, xtol=1e-16))
    u = mp.findroot(f, (u0, u0 * 1.0001)); qq = mp.sqrt(u); A = al + gp * u; p = g * qq**3 / A
    h = -3 * g * u + 2 * gp * qq * p
    S = a + 3 * u + 5 * u**2 - 6 * g * qq * p + gp * p**2 - h**2 / A
    return qq, p, K * (1 / A + (h / A)**2 / S)
print(f"YMnO3 form: 9g^2/(2b) = {float(9*g**2/2*U):.3e} J m/C^2")
for gp in (60, 20):
    m = hexagonal(gp)
    (x1, c1), (x2, c2) = m.state(T0 - t1), m.state(T0 - t2)
    slope = chi0 / al * (9 * g**2 / 2 - gp) * a0
    close((c2 - chi0) / t2, slope, 1e-3); close(m.state(T0 + t2)[1], chi0, 1e-20)
    assert abs(power(x1[2], x2[2]) - 1.5) < 2e-3
    print(f"g' = {gp*U:.1e} J m/C^2: dchi/dtau = {float(slope):+.4e} /K; P exponent {power(x1[2], x2[2]):.4f}")
for t in (990, 900, 500, 0):
    x, c = m.state(t); qq, p, cf = hex_formula(t, gp)
    close(c, cf, 1e-12); close(abs(x[2]), p, 1e-12); close(mp.hypot(x[0], x[1]), qq, 1e-12)
    print(f"  T = {t} K: Q = {float(qq):.4f}, P = {float(100*p):.5f} uC/cm^2, chi = {float(c):.4f}")
locked = set()
for phi in np.arange(0.2, 6.2, 0.35):
    x = m.descend((.7 * np.cos(phi), .7 * np.sin(phi), 0), 500)
    k = np.arctan2(x[1], x[0]) * 3 / np.pi
    assert abs(k - round(k)) < 1e-5 and np.sign(x[2]) == (-1)**round(k)
    locked.add(round(k) % 6)
assert len(locked) == 6
peak = max((hex_formula(t, gp)[2], t) for t in range(0, 1000, 10)); assert peak[0] < 1.1 * chi0
print(f"  minima at Phi = m*pi/3: {len(locked)}; largest chi = {float(peak[0]):.3f} near {peak[1]} K")

b1, b2 = 1, 2
def trilinear(Tb, c12, d):
    return Model(a0s * (T - T0) * X**2 / 2 + a0s * (T - Tb) * Y**2 / 2 + b1 * X**4 / 4 + b2 * Y**4 / 4
                 + c12 * X**2 * Y**2 / 2 + d * (X**6 + Y**6) / 6 - gs * X * Y * P, (X, Y, P),
                 [(.9, .9, 0), (.8, .7, .03), (.9, .01, 0), (.01, .9, 0), (.01, .01, 0)])
c12 = Rat(3, 10); ce = num(c12) - g * p0; Dq = b1 * b2 - ce**2
def polar_formula(t, Tb):
    a1, a2 = a0 * (t - T0), a0 * (t - Tb)
    u, w = (ce * a2 - b2 * a1) / Dq, (ce * a1 - b1 * a2) / Dq
    return p0 * mp.sqrt(u * w), chi0 + K * p0**2 * (b1 * u**2 - 2 * ce * u * w + b2 * w**2) / (2 * Dq * u * w)
print(f"trilinear: b1 = {b1*U:.1e}, b2 = {b2*U:.1e}, c12 = {float(c12)*U:.1e}, c_eff = {float(ce*U):.4e} J/m^3")
m = trilinear(T0, c12, 0)
(x1, c1), (x2, c2) = m.state(T0 - t1), m.state(T0 - t2)
close(c2, polar_formula(T0 - t2, T0)[1], 1e-12); close(c1, c2, 1e-12)
close(m.state(T0 + t2)[1], chi0, 1e-20); assert abs(power(x1[2], x2[2]) - 1) < 1e-9
print(f"together at {T0} K: step in chi = {float(c2-chi0):.4f}; P exponent {power(x1[2], x2[2]):.4f}")
Tb = 800; m = trilinear(Tb, c12, 0)
T2 = (Tb - ce * T0 / b1) / (1 - ce / b1); u2 = a0 * (T0 - T2) / b1
C = K * p0**2 * u2 / (a0 * (1 - ce / b1))
print(f"staggered: bare {T0} K and {Tb} K; T2 = {float(T2):.3f} K; q1^2(T2) = {float(u2):.4f}")
kink = K * p0**2 / (b1 * (T0 - Tb)); close((m.state(T0 - t2)[1] - chi0) / t2, kink, 1e-3)
Cup, Cdn = (m.state(T2 + t2)[1] - chi0) * t2, (m.state(T2 - t2)[1] - chi0) * t2
close(Cup, C, 1e-3); close(Cdn, C / 2, 1e-3)
print(f"  kink at T1: dchi/dtau = {float(kink):.4e} /K")
print(f"  Curie constant: formula {float(C):.1f} K; found above {float(Cup):.1f} K, below {float(Cdn):.1f} K")
for t in (900, T2 + 10, T2 + 1, T2 - 1, T2 - 10, 500):
    x, c = m.state(t)
    if t > T2:
        u = a0 * (T0 - t) / b1
        close(c, chi0 + K * p0**2 * u / (a0 * (t - Tb) + ce * u), 1e-12); assert abs(x[2]) < 1e-30
    else:
        p, cf = polar_formula(t, Tb); close(c, cf, 1e-12); close(abs(x[2]), p, 1e-12)
    print(f"  T = {float(t):.3f} K: P = {float(100*abs(x[2])):.4f} uC/cm^2, chi = {float(c):.3f}")
Tb, c12, d6 = 900, -2, 1; ce = c12 - g * p0; assert ce < -mp.sqrt(b1 * b2)
m = trilinear(Tb, c12, d6)
Tf = brentq(lambda t: m.fl[0](*m.descend((.8, .7, .03), t), t, 0.), 1020, 1060, xtol=1e-9)
(xu, cu), (xd, cd) = m.state(Tf + t2), m.state(Tf - t2)
assert Tf > T0 and max(abs(v) for v in xu) < 1e-30 and min(abs(xd[0]), abs(xd[1])) > 0.3
close(cu, chi0, 1e-20)
q1, q2, t = xd[0], xd[1], Tf - t2
S = mp.matrix([[a0 * (t - T0) + 3 * b1 * q1**2 + 5 * d6 * q1**4 + ce * q2**2, 2 * ce * q1 * q2],
               [2 * ce * q1 * q2, a0 * (t - Tb) + 3 * b2 * q2**2 + 5 * d6 * q2**4 + ce * q1**2]])
v = mp.matrix([p0 * q2, p0 * q1]); close(cd, chi0 + K * (v.T * mp.lu_solve(S, v))[0], 1e-12)
soft = min(list(mp.eigsy(S, eigvals_only=True))); assert soft > 0
print(f"avalanche: bare {T0} K and {Tb} K; c12 = {c12*U:.1e}, sextic = {d6*U:.1e} J/m^3")
print(f"  c_eff = {float(ce*U):.4e} J/m^3; first-order T = {Tf:.3f} K")
print(f"  jumps: q1 = {float(abs(q1)):.4f}, q2 = {float(abs(q2)):.4f}, P = {float(100*abs(xd[2])):.4f} uC/cm^2")
print(f"  chi above = {float(cu):.4f}, below = {float(cd):.4f}; softest S = {float(soft*U):.4e} J/m^3")
print("no test failed")
```

Output:

```
P63/mmc invariants P*K3^n, n=1,2,3: [0, 0, 1] ; domains: 6
I4/mmm invariants P*R,P*T,P*R2,P*T2,P*R*T: [0, 0, 0, 0, 1] ; domains: 8
chi0 = 20; alpha = 5.6470e+09 J m/C^2; a0 = 1.0e+05 J/m^3/K
b = c = 1.0e+08 J/m^3; g = gamma = 3.0e+08 V/m; T0 = 1000 K
g/alpha = 5.3125 uC/cm^2; g^2/alpha = 1.5938e+07 J/m^3
power law -gPQ^n: exponents from tau = 0.1, 0.01 K
n=1: Tc = 1159.38 K; Curie constant above = 3187.5 K
n=1 b=1.000e+08 J/m^3: exponent -1.0000, chi-chi0 = 1.5937e+05
n=2 b=1.000e+08 J/m^3: exponent -0.0002, chi-chi0 = 9.3574
n=3 b=1.000e+08 J/m^3: exponent +0.9999, chi-chi0 = 0.00014344
n=2 b=3.188e+07 J/m^3: exponent -0.5000, chi-chi0 = 1008
n=3 b=0.000e+00 J/m^3: exponent +0.0000, chi-chi0 = 13.743
YMnO3 form: 9g^2/(2b) = 4.050e+09 J m/C^2
g' = 6.0e+09 J m/C^2: dchi/dtau = -6.9063e-03 /K; P exponent 1.4999
g' = 2.0e+09 J m/C^2: dchi/dtau = +7.2604e-03 /K; P exponent 1.5000
  T = 990 K: Q = 0.0997, P = 0.00525 uC/cm^2, chi = 20.0694
  T = 900 K: Q = 0.3084, P = 0.15071 uC/cm^2, chi = 20.4539
  T = 500 K: Q = 0.6347, P = 1.18860 uC/cm^2, chi = 19.9679
  T = 0 K: Q = 0.8322, P = 2.45846 uC/cm^2, chi = 18.5385
  minima at Phi = m*pi/3: 6; largest chi = 20.544 near 810 K
trilinear: b1 = 1.0e+08, b2 = 2.0e+08, c12 = 3.0e+07, c_eff = 1.4062e+07 J/m^3
together at 1000 K: step in chi = 2.2590; P exponent 1.0000
staggered: bare 1000 K and 800 K; T2 = 767.273 K; q1^2(T2) = 0.2327
  kink at T1: dchi/dtau = 1.5938e-02 /K
  Curie constant: formula 863.2 K; found above 863.2 K, below 431.6 K
  T = 900.000 K: P = 0.0000 uC/cm^2, chi = 22.795
  T = 777.273 K: P = 0.0000 uC/cm^2, chi = 102.612
  T = 768.273 K: P = 0.0000 uC/cm^2, chi = 879.499
  T = 766.273 K: P = 0.0535 uC/cm^2, chi = 453.122
  T = 757.273 K: P = 0.1722 uC/cm^2, chi = 64.704
  T = 500.000 K: P = 1.2583 uC/cm^2, chi = 23.516
avalanche: bare 1000 K and 900 K; c12 = -2.0e+08, sextic = 1.0e+08 J/m^3
  c_eff = -2.1594e+08 J/m^3; first-order T = 1050.967 K
  jumps: q1 = 0.7658, q2 = 0.6741, P = 2.7424 uC/cm^2
  chi above = 20.0000, below = 29.0158; softest S = 3.6612e+07 J/m^3
no test failed
```
